\section*{Dopant turn-on delay with incorporation and desorption}

\paragraph{Conventions.} A film grows at speed $v$ under a dopant flux $J$, counted as atoms adsorbed per area and time. The surface density $N(t)$ counts adsorbed dopant atoms that are not yet part of the film. Each such atom is incorporated at rate $K_i$ and desorbed at rate $K_d$. The density $n$ counts incorporated atoms per volume. The coordinate $z$ points along the growth direction and is zero where the surface stands when the dopant shutter opens at $t=0$. During uninterrupted growth the surface is therefore at $z=vt$.

\paragraph{Premises.} Within each growth stage $J$, $v$, $K_i$ and $K_d$ are constant. The two rates do not depend on $N$. Incorporated atoms stay where they are, and the dopant adds no thickness to the film. Abbreviations:
\begin{equation}
K=K_i+K_d,\qquad \Delta=\frac{v}{K},\qquad p=\frac{K_i}{K}.
\label{abbr}
\end{equation}

\subsection*{Problem 1. Two balances}
Find the equation of motion of $N$, and express the density of the layer being grown through $N$.

\paragraph{Solution.} Take unit area and a time $dt$. The flux adds $J\,dt$ atoms to the surface. Incorporation removes $K_iN\,dt$ and desorption removes $K_dN\,dt$. Hence
\begin{equation}
\frac{dN}{dt}=J-K_iN-K_dN=J-KN .
\label{balance}
\end{equation}
In the same time the film gains the thickness $v\,dt$. This layer receives the $K_iN\,dt$ incorporated atoms, so $n\,v\,dt=K_iN\,dt$ and
\begin{equation}
n(z)=\frac{K_i}{v}\,N\!\left(t=\frac{z}{v}\right).
\label{layer}
\end{equation}
The film thus records the history of the surface density, with time converted to depth by $v$. Desorption enters the record through $N$.

\subsection*{Problem 2. Filling the surface reservoir}
Solve the surface balance for an initial density $N(0)=N_0$. Then specialise to a surface that is clean when the shutter opens.

\paragraph{Solution.} Multiply \eqref{balance} by $e^{Kt}$. The terms in $N$ combine into a total derivative:
\begin{equation}
\frac{d}{dt}\left(Ne^{Kt}\right)=Je^{Kt}.
\end{equation}
Integration from $0$ to $t$ gives
\begin{equation}
N(t)=N_0e^{-Kt}+\int_0^t Je^{-K(t-s)}\,ds
=N_\infty+(N_0-N_\infty)e^{-Kt},\qquad N_\infty=\frac{J}{K}.
\label{general}
\end{equation}
For a clean surface, $N_0=0$ and
\begin{equation}
N(t)=\frac{J}{K}\left(1-e^{-Kt}\right).
\label{clean}
\end{equation}
The two loss channels act in parallel, so their rates add in the exponent. The reservoir approaches its steady value with the time constant $1/K$.

\subsection*{Problem 3. The turn-on profile}
Find $n(z)$ for a clean starting surface. Give its plateau, its initial slope and its characteristic length.

\paragraph{Solution.} Insert \eqref{clean} into \eqref{layer} and set $t=z/v$:
\begin{equation}
n(z)=\frac{JK_i}{v(K_i+K_d)}
\left[1-\exp\!\left(-\frac{(K_i+K_d)z}{v}\right)\right].
\label{profile}
\end{equation}
With the abbreviations \eqref{abbr} this reads
\begin{equation}
n(z)=n_\infty\left(1-e^{-z/\Delta}\right),\qquad
n_\infty=\frac{pJ}{v},\qquad \Delta=\frac{v}{K_i+K_d}.
\label{short}
\end{equation}
The slope at the start is
\begin{equation}
n'(0)=\frac{n_\infty}{\Delta}=\frac{JK_i}{v^2}.
\label{slope}
\end{equation}
It does not contain $K_d$: at $t=0$ the surface holds no atoms that could desorb.

The depth at which the profile reaches the fraction $f$ of its plateau follows from $1-e^{-z/\Delta}=f$:
\begin{equation}
z_f=-\Delta\ln(1-f).
\label{fraction}
\end{equation}
Half the plateau is reached at $\Delta\ln2$. The distance between the fractions $1/10$ and $9/10$ is
\begin{equation}
z_{9/10}-z_{1/10}=\Delta\ln 9 .
\label{width}
\end{equation}

\subsection*{Problem 4. The fate of one atom}
Derive the same profile from the probabilities of a single adsorbed atom, and interpret $p$ and $\Delta$.

\paragraph{Solution.} An atom is still on the surface a time $t$ after its arrival with probability $e^{-Kt}$. It is incorporated between $t$ and $t+dt$ with probability $K_ie^{-Kt}dt$. The total probability of incorporation is
\begin{equation}
\int_0^\infty K_ie^{-Kt}\,dt=\frac{K_i}{K}=p .
\end{equation}
Among the atoms that are incorporated, the waiting time has the density $Ke^{-Kt}$. During this wait the surface advances on average by
\begin{equation}
\int_0^\infty vt\,Ke^{-Kt}\,dt=\frac{v}{K}=\Delta .
\label{mean}
\end{equation}
So $p$ is the incorporated fraction of the adsorbed flux. The length $\Delta$ is the mean distance between the surface position at arrival and the position at incorporation.

Atoms that arrive while the surface moves from $y$ to $y+dy$ number $J\,dy/v$ per area. A fraction $p$ of them is incorporated, spread over $z>y$ with density $e^{-(z-y)/\Delta}/\Delta$. Summing over arrivals,
\begin{equation}
n(z)=\frac{pJ}{v}\int_0^z\frac{e^{-(z-y)/\Delta}}{\Delta}\,dy
=\frac{pJ}{v}\left(1-e^{-z/\Delta}\right),
\end{equation}
which is \eqref{short}. The waiting time of incorporated atoms contains $K_d$ as well as $K_i$, because desorption removes atoms with long waits more often than atoms with short ones.

\subsection*{Problem 5. Why $\Delta$ is a delay}
Calculate the dopant dose in a film of thickness $z$. Compare it with the dose of an abrupt profile, and account for the difference.

\paragraph{Solution.} The dose per area is
\begin{equation}
D(z)=\int_0^z n(z')\,dz'
=n_\infty\left[z-\Delta\left(1-e^{-z/\Delta}\right)\right].
\label{dose}
\end{equation}
As $z/\Delta\to\infty$, the difference between $D(z)$ and $n_\infty(z-\Delta)$ tends to zero. The latter is the dose of an abrupt profile that starts at $z=\Delta$. In this sense the dopant profile is delayed by $\Delta$.

Compared with an abrupt start at $z=0$, the missing dose is
\begin{equation}
n_\infty\Delta=\frac{JK_i}{K^2}=pN_\infty .
\label{missing}
\end{equation}
It is the part of the steady reservoir that is destined for the film. The other part, $(1-p)N_\infty$, is destined for desorption.

The full count closes at every time. Integrating \eqref{balance} from a clean start gives
\begin{equation}
Jt=N(t)+K_i\int_0^tN\,ds+K_d\int_0^tN\,ds .
\label{count}
\end{equation}
The three terms are the atoms on the surface, in the film and in the vacuum.

The delay also equals
\begin{equation}
\Delta=\frac{vN_\infty}{J},
\label{supply}
\end{equation}
the thickness grown while the flux delivers one steady reservoir.

\subsection*{Problem 6. Two rates from one profile}
The flux $J$, the speed $v$, the plateau $n_\infty$ and the length $\Delta$ are known. Find $K_i$ and $K_d$. Then raise $K_d$ at fixed $K_i$ and $v$, and adjust the flux to hold the plateau at a target $n_*$.

\paragraph{Solution.} The plateau gives the incorporated fraction $p=vn_\infty/J$, and the length gives $K=v/\Delta$. Therefore
\begin{equation}
K_i=pK=\frac{v^2n_\infty}{J\Delta},\qquad
K_d=(1-p)K=\frac{v}{\Delta}\left(1-\frac{vn_\infty}{J}\right).
\label{inverse}
\end{equation}
The length alone yields the sum of the rates. The plateau is needed to divide the sum.

At fixed flux, a larger $K_d$ lowers $\Delta$ and $n_\infty$ by the same factor, since their ratio \eqref{slope} is free of $K_d$. To hold the plateau at $n_*$, the flux must be
\begin{equation}
J_*=\frac{n_*v}{p}=n_*v\left(1+\frac{K_d}{K_i}\right).
\end{equation}
The reservoir then remains $N_\infty=n_*v/K_i$, independent of $K_d$. The delay $\Delta=v/K$ falls as $K_d$ rises, whether or not the flux is adjusted. The price is the desorbed flux $J_*-n_*v=n_*vK_d/K_i$.

\subsection*{Problem 7. The role of the growth speed}
Find how $\Delta$ and $n_\infty$ depend on $v$ for two closures: (a) $K_i$ is independent of $v$; (b) a surface atom is captured with probability $dz/\ell$ while the film grows by $dz$, with $\ell$ independent of $v$. In both, $J$ and $K_d$ are fixed.

\paragraph{Solution.} (a) The abbreviations give $\Delta=v/K$, proportional to $v$, and $n_\infty=pJ/v$, proportional to $1/v$.

(b) In a time $dt$ the film grows by $v\,dt$, so the capture probability is $v\,dt/\ell$ and $K_i=v/\ell$. Inserting this rate,
\begin{equation}
\frac1\Delta=\frac1\ell+\frac{K_d}{v},\qquad
n_\infty=\frac{J}{v+K_d\ell}.
\label{closureb}
\end{equation}
The inverse lengths of capture and desorption add. For $K_d>0$ the delay rises with $v$ and tends to $\ell$ as $v\to\infty$. For $K_d=0$ it equals $\ell$ at every speed.

At one growth speed both closures describe the same profile, with $\ell=v/K_i$. Profiles at two speeds tell them apart. Equation \eqref{profile} holds for both, because its derivation needs a constant $K_i$ during growth and no rule for how $K_i$ changes from one run to another.

\subsection*{Problem 8. A doped slab}
The shutter opens at $z=0$ on a clean surface and closes when the film has grown by $w$. Growth continues at the same speed. Find the profile, its dose and its mean position.

\paragraph{Solution.} Up to $z=w$ the profile is \eqref{short}. After closure $J=0$, and \eqref{general} gives an exponential decay from the density reached at $w$:
\begin{equation}
n(z)=\begin{cases}
n_\infty\left(1-e^{-z/\Delta}\right), & 0<z<w,\\[2pt]
n_\infty\left(1-e^{-w/\Delta}\right)e^{-(z-w)/\Delta}, & z>w.
\end{cases}
\label{slab}
\end{equation}
The leading and the trailing edge have the same length $\Delta$. The peak lies at $z=w$ and reaches the fraction $1-e^{-w/\Delta}$ of the plateau.

The first part contains $n_\infty[w-\Delta(1-e^{-w/\Delta})]$ and the tail contains $n_\infty\Delta(1-e^{-w/\Delta})$. The sum is
\begin{equation}
\int_0^\infty n\,dz=n_\infty w=p\,\frac{Jw}{v}.
\label{slabdose}
\end{equation}
The dose missing at the leading edge reappears in the tail. The mean position is
\begin{equation}
\bar z=\frac{1}{n_\infty w}\int_0^\infty z\,n\,dz=\frac w2+\Delta .
\label{centroid}
\end{equation}
The arrivals are centred at $w/2$, and by \eqref{mean} incorporation shifts them by $\Delta$ on average. The delay therefore displaces and smears the slab without changing its dose.

\subsection*{Problem 9. Abrupt edges by interrupted growth}
Growth can be stopped, and it is assumed that $K_i=0$ while it is stopped. Find (a) the time $t_p$ for which the flux must act on a clean, resting surface so that the leading edge becomes abrupt, and (b) the effect of a rest of duration $\tau$ without flux at the trailing edge, with desorption rate $K_d'$ during the rest.

\paragraph{Solution.} (a) By \eqref{general}, $N$ stays constant during growth if it starts at $N_\infty=J/K$. The density then equals $n_\infty$ from $z=0$ on. On the resting surface $dN/dt=J-K_dN$, so
\begin{equation}
\frac{J}{K_d}\left(1-e^{-K_dt_p}\right)=\frac{J}{K}
\quad\Longrightarrow\quad
t_p=\frac{1}{K_d}\ln\frac{K}{K_i}.
\label{preload}
\end{equation}
A solution exists for every $K_i>0$, since the resting surface tends to $J/K_d$, which exceeds $J/K$.

(b) Without flux and incorporation the reservoir falls by the factor
\begin{equation}
r=e^{-K_d'\tau}.
\label{flush}
\end{equation}
The surface position does not move during the rest. Let the reservoir be at $N_\infty$ before the rest, and let growth resume without flux at the former $v$, $K_i$ and $K_d$. The density then steps from $n_\infty$ to $rn_\infty$ at $z=w$ and continues as $rn_\infty e^{-(z-w)/\Delta}$. The rest lowers the amplitude of the tail and leaves its decay length unchanged. The tail dose is $rn_\infty\Delta$.

\subsection*{Problem 10. Sb doping of Si(001) at 500 $^\circ$C}
Apply the results to a model of Sb doping during growth of Si(001) at 500 $^\circ$C, that is 773.15 K. The growth speed is 0.1 nm/s and the adsorbed Sb flux is 0.0002 atoms per nm$^2$ and second. The incorporation rate is assumed to be 0.005 s$^{-1}$. Desorption is assumed to follow
\begin{equation}
K_d=\nu\,e^{-E_d/(k_BT)}
\label{arr}
\end{equation}
with an assumed attempt rate $\nu$ of 10¹³ s$^{-1}$ and an assumed barrier $E_d$ of 2.4 eV. Find the profile, the slab of nominal thickness 20 nm, the effect of halving the growth speed, and the interruptions that sharpen the edges.

\paragraph{Solution.} All lengths, densities and times below belong to this model with its assumed rates.

\emph{Delay and plateau.} Equation \eqref{arr} gives a desorption rate of 0.00227 s$^{-1}$. The sum of the rates is 0.00727 s$^{-1}$, and the delay length is
\begin{equation}
\Delta=\frac{v}{K_i+K_d},
\end{equation}
which equals 13.8 nm. Without desorption it would be $v/K_i$, or 20 nm. The incorporated fraction $p$ is 0.688, and the plateau density is 1.38 × 10¹⁸ cm$^{-3}$. The steady reservoir holds 0.0275 atoms per nm$^2$. By \eqref{width} the rise from $1/10$ to $9/10$ of the plateau takes 30.2 nm.

The profile \eqref{short} passes through these points:

\begin{center}
\begin{tabular}{cc}
$z$ (nm) & $n/n_\infty$\\ \hline
5 & 0.305\\
10 & 0.517\\
20 & 0.766\\
40 & 0.945
\end{tabular}
\end{center}

\emph{Slab.} With the shutter open for 20 nm of growth on an initially clean surface, the peak reaches the fraction 0.766 of the plateau. The mean position \eqref{centroid} is 23.8 nm, compared with 10 nm for an abrupt slab. The dose \eqref{slabdose} is 0.0275 atoms per nm$^2$ for both.

\emph{Half the growth speed.} Closure (a) of Problem 7 gives a delay of 6.88 nm. Closure (b), with $\ell=v/K_i$ taken at the original speed, gives 10.5 nm. The delay falls in both cases, and less in the second because $K_i$ falls with $v$.

\emph{Leading edge.} Equation \eqref{preload} gives 165 s of Sb flux on the resting surface at 500 $^\circ$C. Growth then starts at the plateau density, with the flux still on.

\emph{Trailing edge.} After the preloaded start the reservoir keeps its steady value up to $z=w$. During the rest it is to fall to the fraction 0.01 of its steady value. At 500 $^\circ$C, \eqref{flush} requires a rest of 2030 s. To finish in 60 s, the desorption rate must be $K_d'=\ln(1/r)/\tau$, or 0.0768 s$^{-1}$. Solving \eqref{arr} for the temperature,
\begin{equation}
T'=\frac{E_d}{k_B\ln(\nu/K_d')},
\label{hot}
\end{equation}
gives 857 K, or 584 $^\circ$C. The surface is brought to this temperature for the rest and back to 500 $^\circ$C before growth resumes without flux; desorption during the two ramps is left out of the count. The remaining tail starts at 1.38 × 10¹⁶ cm$^{-3}$ and decays over the same length $\Delta$ of 13.8 nm.